**Surface-diffusion instability of a free-standing cylindrical wire**

A weak axisymmetric ripple of wavenumber k on an isotropic cylinder of radius R grows at the rate Bk²(1/R² − k²), where B = D_sγΩ²ν/(k_BT). Here D_s is the surface diffusivity, γ the surface energy, Ω the volume of a formula unit, ν the number of units per surface area, and k_BT the thermal energy. The program measures growth rates from the full geometry of a rippled surface and asserts that the threshold lies at 2πR and the fastest growth at 2√2πR. It also asserts agreement with the energy at fixed volume, the effect of axial surface stiffness, the Bessel-function factor for interior diffusion and the small-slope depth of grain-boundary grooves. A nonlinear evolution is tested for early growth, volume conservation, the second harmonic, grid convergence and the delay caused by halving the initial ripple. For the 15 nm example wire the output gives a threshold of 94.2 nm, a fastest wavelength of 133.3 nm and an e-folding time of 167 s at 873 K. The neck of a wire with a 0.3 nm ripple thins to 0.2 R in 453 s, compared with 655 s from linear extrapolation to an amplitude R. Both times treat the surface as continuous, although a 0.3 nm ripple is only about one formula-unit layer high, so they are rough estimates.

## Program and output

```python
"""Instability of an isotropic free-standing cylinder under surface diffusion.

Result under test: a weak ripple cos(m*phi)*cos(k*z) on a cylinder of radius R
grows at the rate (B/R^4)*(m^2+q^2)*(1-m^2-q^2), with q = k*R.
Hence the threshold wavelength is 2*pi*R and the fastest 2*sqrt(2)*pi*R.
B = D_s*gamma*Omega^2*nu/(kB*T): D_s surface diffusivity, gamma surface
energy, Omega volume of a formula unit, nu units per surface area.
The tests use R = 1 and B = 1; the worked example uses nm, eV, s and K.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv

kB = physical_constants["Boltzmann constant in eV/K"][0]


def measured_rate(m, q, eps=1e-3, n=25):
    """Growth rate from the full geometry of a rippled surface."""
    angle = 2 * np.pi * np.arange(n) / n
    phi, phase = np.meshgrid(angle, angle, indexing="ij")
    modes = np.fft.fftfreq(n, 1 / n)

    def d_phi(f):
        return np.fft.ifft(1j * modes[:, None] * np.fft.fft(f, axis=0),
                           axis=0).real

    def d_z(f):
        return np.fft.ifft(1j * q * modes[None, :] * np.fft.fft(f, axis=1),
                           axis=1).real

    def dot(a, b):
        return sum(x * y for x, y in zip(a, b))

    ripple = np.cos(m * phi) * np.cos(phase)
    r = 1 + eps * ripple
    c, s = np.cos(phi), np.sin(phi)
    r_phi, r_z = d_phi(r), d_z(r)
    t_phi = [r_phi * c - r * s, r_phi * s + r * c, np.zeros_like(r)]
    t_z = [r_z * c, r_z * s, np.ones_like(r)]
    E, F, G = dot(t_phi, t_phi), dot(t_phi, t_z), dot(t_z, t_z)
    W = np.sqrt(E * G - F**2)
    normal = np.cross(np.stack(t_phi, -1), np.stack(t_z, -1)) / W[..., None]
    normal = [normal[..., i] for i in range(3)]
    e = dot([d_phi(x) for x in t_phi], normal)
    f = dot([d_z(x) for x in t_phi], normal)
    g = dot([d_z(x) for x in t_z], normal)
    kappa = -(e * G - 2 * f * F + g * E) / W**2
    k_phi, k_z = d_phi(kappa), d_z(kappa)
    laplacian = (d_phi((G * k_phi - F * k_z) / W)
                 + d_z((E * k_z - F * k_phi) / W)) / W
    r_t = laplacian / (normal[0] * c + normal[1] * s)
    return np.sum(r_t * ripple) / np.sum(ripple**2) / eps


def mode_rate(m, q):
    return (m**2 + q**2) * (1 - m**2 - q**2)


for m, q in [(0, 0.4), (0, 0.8), (0, 1.3), (1, 0.5), (2, 0.6), (3, 0.9)]:
    assert abs(measured_rate(m, q) - mode_rate(m, q)) \
        < 1e-4 * (1 + abs(mode_rate(m, q)))
q_threshold = brentq(lambda q: measured_rate(0, q), 0.6, 1.4)
peak = minimize_scalar(lambda q: -measured_rate(0, q), bounds=(0.3, 1.0),
                       method="bounded", options={"xatol": 1e-7})
threshold_ratio = 2 * np.pi / q_threshold
fastest_ratio = 2 * np.pi / peak.x
assert abs(threshold_ratio / (2 * np.pi) - 1) < 1e-4
assert abs(fastest_ratio / (2 * np.sqrt(2) * np.pi) - 1) < 1e-3
assert abs(-peak.fun - 0.25) < 1e-4


def energy_coefficient(q, a=0.0, eps=1e-3, n=256):
    """Relative energy change / eps^2 at fixed volume.

    Surface energy 1 + a*(1-cos(4*theta)), theta = tilt from the axis.
    """
    x = 2 * np.pi * np.arange(n) / n
    r = np.sqrt(1 - eps**2 / 2) + eps * np.cos(x)
    slope = -eps * q * np.sin(x)
    gamma_tilt = 1 + a * (1 - np.cos(4 * np.arctan(slope)))
    return (np.mean(gamma_tilt * r * np.sqrt(1 + slope**2)) - 1) / eps**2


def rate_from_energy(q, a=0.0):
    """Surface-diffusion rate as descent on the measured energy."""
    return -4 * q**2 * energy_coefficient(q, a)


anisotropy = 0.02
stiffness = 1 + 16 * anisotropy
for q in (0.5, 0.9, 1.3):
    assert abs(energy_coefficient(q) - (q**2 - 1) / 4) < 1e-4
    assert abs(rate_from_energy(q) - measured_rate(0, q)) < 1e-3
q_aniso = brentq(lambda q: energy_coefficient(q, anisotropy), 0.5, 1.3)
assert abs(q_aniso * np.sqrt(stiffness) - 1) < 1e-3
peak_aniso = minimize_scalar(lambda q: -rate_from_energy(q, anisotropy),
                             bounds=(0.3, 1.0), method="bounded")
assert abs(peak_aniso.x * np.sqrt(2 * stiffness) - 1) < 2e-3
assert abs(-peak_aniso.fun * 4 * stiffness - 1) < 1e-3

# Inputs of the worked example: round, rough nickel-silicide-like values.
R, T, anneal = 15.0, 873.0, 60.0
gamma, Omega = 6.0, 0.024
prefactor, barrier = 1e-2, 1.5
ripple0 = 0.3
bulk_fraction = 1e-3
gamma_gb, grain = 2.0, 30.0
cm2_to_nm2 = 1e14


def surface_diffusivity(temp):
    return prefactor * np.exp(-barrier / (kB * temp))


def mullins_coefficient(temp):
    nu = Omega**(-2 / 3)
    return (surface_diffusivity(temp) * cm2_to_nm2 * gamma * Omega**2 * nu
            / (kB * temp))


B = mullins_coefficient(T)
time_unit = R**4 / B
tau = 4 * time_unit
lambda_c = 2 * np.pi * R
lambda_f = 2 * np.sqrt(2) * np.pi * R
linear_breakup = tau * np.log(R / ripple0)
drop_radius = (3 * R**2 * lambda_f / 4)**(1 / 3)


def nonlinear_run(eps0, cells):
    """Evolve half of the fastest wavelength until the neck is 0.2 R.

    Returns that time, then the amplitudes of the first and second
    harmonics at time 4, when linear theory predicts growth by e.
    """
    half = np.sqrt(2) * np.pi
    dz = half / cells
    phase = np.pi * (np.arange(cells) + 0.5) / cells

    def evolve(_, r_squared):
        r = np.sqrt(np.maximum(r_squared, 1e-6))
        ext = np.pad(r, 1, mode="symmetric")
        slope = (ext[2:] - ext[:-2]) / (2 * dz)
        bend = (ext[2:] - 2 * r + ext[:-2]) / dz**2
        root = np.sqrt(1 + slope**2)
        kappa = 1 / (r * root) - bend / root**3
        face_r = (r[1:] + r[:-1]) / 2
        face_slope = np.diff(r) / dz
        flow = face_r * np.diff(kappa) / dz / np.sqrt(1 + face_slope**2)
        return 2 * np.diff(np.concatenate(([0.0], flow, [0.0]))) / dz

    def neck(_, r_squared):
        return np.min(r_squared) - 0.2**2

    neck.terminal = True
    start = (np.sqrt(1 - eps0**2 / 2) + eps0 * np.cos(phase))**2
    run = solve_ivp(evolve, (0, 40), start, method="BDF", events=neck,
                    t_eval=[0.0, 4.0], rtol=1e-8, atol=1e-10)
    assert run.status == 1 and len(run.t_events[0]) == 1
    assert abs(np.mean(run.y_events[0][0]) / np.mean(start) - 1) < 1e-6
    r_early = np.sqrt(run.y[:, 1])
    first = 2 * np.mean(r_early * np.cos(phase))
    second = 2 * np.mean(r_early * np.cos(2 * phase))
    return run.t_events[0][0], first, second


eps0 = ripple0 / R
neck_time, first, second = nonlinear_run(eps0, 80)
neck_time_half, _, _ = nonlinear_run(eps0 / 2, 80)
neck_time_coarse, _, _ = nonlinear_run(eps0, 50)
harmonic_ratio = second / first**2
assert abs(first / eps0 / np.e - 1) < 0.02
# The next order in amplitude changes this ratio by about one percent.
assert abs(harmonic_ratio / (-9 / 20) - 1) < 0.05
assert abs(neck_time_coarse / neck_time - 1) < 0.02
# Halving a weak ripple must delay break-up by tau*ln(2), tau = 4 here.
delay = neck_time_half - neck_time
assert abs(delay / (4 * np.log(2)) - 1) < 0.02
nonlinear_breakup = neck_time * time_unit
assert nonlinear_breakup < linear_breakup
breakup_constant = eps0 * np.exp(neck_time / 4)

# Parallel diffusion through the interior of the wire.
for q in (0.4, 0.7, 1.2):
    r_in = 1e-3
    radial = solve_ivp(lambda r, y: [y[1], q**2 * y[0] - y[1] / r],
                       (r_in, 1), [1 + (q * r_in)**2 / 4, q**2 * r_in / 2],
                       rtol=1e-9, atol=1e-12)
    log_slope = radial.y[1, -1] / radial.y[0, -1]
    assert abs(log_slope / (q * iv(1, q) / iv(0, q)) - 1) < 1e-5
bulk_weight = bulk_fraction * R / Omega**(1 / 3)


def combined_rate(q):
    return mode_rate(0, q) * (1 + bulk_weight * iv(1, q) / (q * iv(0, q)))


mixed = minimize_scalar(lambda q: -combined_rate(q), bounds=(0.3, 1.0),
                        method="bounded", options={"xatol": 1e-8})


def groove_depth(m, length):
    """Groove depth / R at equal curvature and volume, edge slope m."""
    h = length / 2
    x = np.linspace(0, h, 30)

    def shape(_, y, p):
        w = 1 + y[1]**2
        return np.vstack((y[1], w / y[0] - p[0] * w**1.5, y[0]**2))

    def edges(a, b, p):
        return np.array([a[1], a[2], b[1] + m, b[2] - h])

    guess = np.vstack((np.ones_like(x), -m * x / h, x))
    sol = solve_bvp(shape, edges, x, guess, p=[1.0], tol=1e-7)
    assert sol.success
    return 1 - sol.y[0, -1]


def groove_linear(m, length):
    return m * (2 / length - 1 / np.tan(length / 2))


for length in (1.0, 2.0, 3.0):
    assert abs(groove_depth(0.01, length)
               / groove_linear(0.01, length) - 1) < 0.03
groove_angle = np.arcsin(gamma_gb / (2 * gamma))
groove = R * groove_depth(np.tan(groove_angle), grain / R)

gibbs_thomson = np.exp(gamma * Omega / (R * kB * T))
hotter = mullins_coefficient(T + 20) / B


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Measured threshold wavelength / R", f"{threshold_ratio:.4f}")
show("Formula 2 pi", f"{2 * np.pi:.4f}")
show("Measured fastest wavelength / R", f"{fastest_ratio:.3f}")
show("Formula 2 sqrt(2) pi", f"{2 * np.sqrt(2) * np.pi:.3f}")
show("Measured peak rate * R^4/B", f"{-peak.fun:.5f}")
show("Measured rate * R^4/B, m=1, q=0.5", f"{measured_rate(1, 0.5):.4f}")
show("Rate / peak at 0.8 fastest wavelength",
     f"{4 * mode_rate(0, np.sqrt(0.5) / 0.8):.3f}")
show("Rate / peak at 1.2 fastest wavelength",
     f"{4 * mode_rate(0, np.sqrt(0.5) / 1.2):.3f}")
show("Wire radius R", f"{R:.0f}", "nm")
show("Temperature T", f"{T:.0f}", "K")
show("Thermal energy kB T", f"{kB * T:.5f}", "eV")
show("Anneal time", f"{anneal:.0f}", "s")
show("Surface energy gamma", f"{gamma:.1f}", "eV/nm^2")
show("Formula-unit volume Omega", f"{Omega:.3f}", "nm^3")
show("Surface density nu = Omega^(-2/3)", f"{Omega**(-2/3):.2f}", "nm^-2")
show("Diffusion prefactor", f"{prefactor:.2f}", "cm^2/s")
show("Diffusion barrier", f"{barrier:.1f}", "eV")
show("Surface diffusivity D_s", f"{surface_diffusivity(T):.3e}", "cm^2/s")
show("Coefficient B", f"{B:.1f}", "nm^4/s")
show("Threshold wavelength", f"{lambda_c:.1f}", "nm")
show("Fastest wavelength", f"{lambda_f:.1f}", "nm")
show("Peak growth rate", f"{1 / tau:.3e}", "1/s")
show("Shortest e-folding time tau", f"{tau:.1f}", "s")
show("Linear amplification in the anneal", f"{np.exp(anneal / tau):.3f}")
show("Initial ripple amplitude", f"{ripple0:.1f}", "nm")
show("Linear extrapolation tau*ln(R/eps0)", f"{linear_breakup:.0f}", "s")
show("Nonlinear time to neck radius 0.2 R", f"{nonlinear_breakup:.0f}", "s")
show("Nonlinear / linear time", f"{nonlinear_breakup/linear_breakup:.3f}")
show("Constant C in tau*ln(C*R/eps0)", f"{breakup_constant:.3f}")
show("Delay / tau on halving the ripple", f"{delay / 4:.4f}")
show("Second harmonic * R / amplitude^2", f"{harmonic_ratio:.3f}")
show("Drop radius, one sphere per wavelength", f"{drop_radius:.1f}", "nm")
show("Anisotropy amplitude a", f"{anisotropy:.2f}")
show("Stiffness ratio s = 1 + 16 a", f"{stiffness:.2f}")
show("Anisotropic threshold", f"{2 * np.pi * R / q_aniso:.1f}", "nm")
show("Anisotropic fastest", f"{lambda_f * np.sqrt(stiffness):.1f}", "nm")
show("Anisotropic / isotropic peak rate", f"{1 / stiffness:.3f}")
show("Bulk / surface diffusivity", f"{bulk_fraction:.0e}")
show("Fastest wavelength with bulk path", f"{2*np.pi*R/mixed.x:.2f}", "nm")
show("Peak rate factor with bulk path", f"{-4 * mixed.fun:.4f}")
show("Gibbs-Thomson density factor", f"{gibbs_thomson:.3f}")
show("Rate factor for 20 K hotter", f"{hotter:.3f}")
show("Grain-boundary energy", f"{gamma_gb:.1f}", "eV/nm^2")
show("Bamboo grain length", f"{grain:.0f}", "nm")
show("Groove slope angle", f"{np.degrees(groove_angle):.2f}", "degrees")
show("Equilibrium groove depth", f"{groove:.2f}", "nm")
print("PASS")
```

Output:

```
Measured threshold wavelength / R: 6.2832
Formula 2 pi: 6.2832
Measured fastest wavelength / R: 8.886
Formula 2 sqrt(2) pi: 8.886
Measured peak rate * R^4/B: 0.25000
Measured rate * R^4/B, m=1, q=0.5: -0.3125
Rate / peak at 0.8 fastest wavelength: 0.684
Rate / peak at 1.2 fastest wavelength: 0.907
Wire radius R: 15 nm
Temperature T: 873 K
Thermal energy kB T: 0.07523 eV
Anneal time: 60 s
Surface energy gamma: 6.0 eV/nm^2
Formula-unit volume Omega: 0.024 nm^3
Surface density nu = Omega^(-2/3): 12.02 nm^-2
Diffusion prefactor: 0.01 cm^2/s
Diffusion barrier: 1.5 eV
Surface diffusivity D_s: 2.191e-11 cm^2/s
Coefficient B: 1209.6 nm^4/s
Threshold wavelength: 94.2 nm
Fastest wavelength: 133.3 nm
Peak growth rate: 5.973e-03 1/s
Shortest e-folding time tau: 167.4 s
Linear amplification in the anneal: 1.431
Initial ripple amplitude: 0.3 nm
Linear extrapolation tau*ln(R/eps0): 655 s
Nonlinear time to neck radius 0.2 R: 453 s
Nonlinear / linear time: 0.692
Constant C in tau*ln(C*R/eps0): 0.300
Delay / tau on halving the ripple: 0.6926
Second harmonic * R / amplitude^2: -0.453
Drop radius, one sphere per wavelength: 28.2 nm
Anisotropy amplitude a: 0.02
Stiffness ratio s = 1 + 16 a: 1.32
Anisotropic threshold: 108.3 nm
Anisotropic fastest: 153.1 nm
Anisotropic / isotropic peak rate: 0.758
Bulk / surface diffusivity: 1e-03
Fastest wavelength with bulk path: 133.33 nm
Peak rate factor with bulk path: 1.0245
Gibbs-Thomson density factor: 1.136
Rate factor for 20 K hotter: 1.528
Grain-boundary energy: 2.0 eV/nm^2
Bamboo grain length: 30 nm
Groove slope angle: 9.59 degrees
Equilibrium groove depth: 0.90 nm
PASS
```
